Dear colleague,

The piezoelectric polarisation in your InAs/GaAs dot has to be computed from a deformation field that also contains local lattice rotations. Rotational invariance fixes how the energy may depend on deformation and field, and this letter derives the consequences twice.

CONVENTIONS AND RESULT

Let X_K label points of the dot crystal in its unstrained state, along the cubic axes, and let x_i be their actual positions on the same Cartesian axes. Repeated indices are summed unless a sum is written out. Units are SI.

F_iK = ∂x_i/∂X_K,  J = det F > 0,  ρ = ρ0/J
E_KL = ½(F_iK F_iL − δ_KL)  (strain, two indices)
E_i = −∂φ/∂x_i  (electric field, one index)
W_K = F_iK E_i = −∂φ/∂X_K
Π_K = J (F⁻¹)_Ki P_i  (material polarisation)

P_i is the dipole moment per actual volume. With ψ the free energy of the matter per mass, define χ = ψ − P_i E_i/ρ. Derivatives with respect to E_KL treat E_KL and E_LK as separate variables in an expression symmetric in them. A stress σ_ij gives the traction σ_ij n_j. The claims are:

(1) χ = χ(E_KL, W_K)
(2) Π_K = −ρ0 ∂χ/∂W_K
(3) σ_ij = τ_ij + M_ij, with
  τ_ij = ρ F_iK F_jL ∂χ/∂E_KL
  M_ij = ε0(E_i E_j − ½ E_k E_k δ_ij)

Here σ is the total stress. For zincblende, write η1 = E_11, η2 = E_22, η3 = E_33, η4 = 2E_23, η5 = 2E_13, η6 = 2E_12. At W_K = 0 and to second order in strain,

(4) Π_1 = e14 η4 + B114 η1 η4 + B124 η4(η2 + η3) + B156 η5 η6,

and Π_2, Π_3 follow by cyclic permutation of the axes. The B coefficients are second derivatives, B_1jk = ∂²Π_1/∂η_j∂η_k at zero strain, so the mixed products carry no factor ½.

FIRST DERIVATION: POWER BALANCE IN THE ACTUAL CONFIGURATION

Step 1, the work rate. A field acting on a dipole p_i that moves with velocity v_i delivers the power p_j(∂_j E_i)v_i + E_i dp_i/dt. The first term is the power of the force p_j ∂_j E_i. Let t_ij be the local stress exerted by neighbouring matter. Then

ρ dv_i/dt = ∂_j t_ij + P_j ∂_j E_i.

Subtract the kinetic energy rate from the total power. For isothermal, reversible changes the remainder is stored as free energy:

ρ dψ/dt = t_ij ∂_j v_i + ρ E_i d(P_i/ρ)/dt.

With χ = ψ − P_i E_i/ρ this becomes

(5) ρ dχ/dt = t_ij ∂_j v_i − P_i dE_i/dt.

Step 2, invariance. Let χ depend on F and on the field vector E. Rotating the deformed crystal and the field together leaves χ unchanged: χ(QF, QE) = χ(F, E) for every rotation Q. Polar decomposition gives F = RU, with R a rotation and U symmetric and positive definite. Choose Q = Rᵀ:

χ(F, E) = χ(U, RᵀE).

The strain fixes U, because U² has the components δ_KL + 2E_KL. Also W = FᵀE = U RᵀE, so RᵀE = U⁻¹W. Hence χ is a function of E_KL and W_K, which is (1). Conversely, both arguments are unchanged by Q, so every such function is admissible.

Step 3, the chain rule. From dF_iK/dt = (∂_j v_i)F_jK,

(∂χ/∂E_KL) dE_KL/dt = F_iK F_jL (∂χ/∂E_KL) ∂_j v_i
dW_K/dt = F_jK E_i ∂_j v_i + F_iK dE_i/dt.

At a given instant, body forces and external charges allow ∂_j v_i and dE_i/dt to be prescribed independently. Comparing their coefficients in (5) gives

P_i = −ρ F_iK ∂χ/∂W_K
t_ij = τ_ij − E_i P_j.

Multiplying the first line by J F⁻¹ gives (2). The local stress t_ij is in general not symmetric, while τ_ij is.

Step 4, the total stress. Without free charge in the crystal, ∂_j P_j = −ε0 ∂_j E_j. Since E is a gradient, ∂_j M_ij = ε0 E_i ∂_j E_j. Therefore

P_j ∂_j E_i = ∂_j(P_j E_i) − E_i ∂_j P_j = ∂_j(P_j E_i + M_ij).

Adding t_ij to the bracket cancels E_i P_j and leaves σ_ij = τ_ij + M_ij, which is (3).

Step 5, zincblende by sign counting. The crystal symmetry Td acts on the material components, so Π_K must transform as a vector.

A rotation by π about X_1 reverses η5 and η6 and keeps Π_1, η1, η2, η3 and η4. A rotation by π about X_2 reverses Π_1, η4 and η6 and keeps η1, η2, η3 and η5.

A term in Π_1 must therefore be even under the first rotation and odd under the second. No constant passes. The sole linear term is η4. The quadratic terms are η1η4, η2η4, η3η4 and η5η6.

The mirror that exchanges X_2 and X_3 keeps Π_1 and η4 and exchanges η2 with η3, so η2η4 and η3η4 share one coefficient. These three operations generate all elements of Td that map the X_1 axis onto itself. The threefold rotation then supplies Π_2 and Π_3. This is (4).

SECOND DERIVATION: A STATIONARY FUNCTIONAL IN MATERIAL COORDINATES

Step 1, the functional. Start from ψ(F, Π), with the material polarisation as an independent variable. For static equilibrium without free charge, require

(6) L = ∫ [ρ0 ψ(F, Π) − Π_K W_K − ½ ε0 J E_i E_i] dV0

to be stationary in Π_K(X), φ(X) and x_i(X). The integral covers the whole structure and its surroundings, each region with its own labels. Variations are confined to the interior of the dot.

The integrand is the right energy for this reason. Since Π_K W_K = J P_i E_i, the two field terms per actual volume equal ½ε0 E_i E_i − D_i E_i, with D_i = ε0 E_i + P_i. The integral of D_i E_i vanishes when ∂_i D_i = 0 and φ = 0 on the outer boundary. L is then the free energy of the matter plus the field energy.

Step 2, invariance. A rotation of the deformed crystal changes F to QF but leaves the material components Π_K alone, so ψ(QF, Π) = ψ(F, Π). Suppose two gradients F and G have the same strain, GᵀG = FᵀF. Then Q = GF⁻¹ satisfies QᵀQ = 1 and det Q > 0, so Q is a rotation and ψ(G, Π) = ψ(F, Π). Hence ψ = ψ(E_KL, Π_K).

Step 3, polarisation. Stationarity in Π gives ρ0 ∂ψ/∂Π_K = W_K. Assume that this can be solved for Π, and eliminate it:

ρ0 χ(E_KL, W_K) = ρ0 ψ − Π_K W_K.

This is the χ defined above, and (1) holds. Differentiate at fixed strain:

ρ0 ∂χ/∂W_K = (ρ0 ∂ψ/∂Π_L − W_L) ∂Π_L/∂W_K − Π_K = −Π_K,

which is (2). Stationarity in φ gives ∂/∂X_K [Π_K + ε0 J (F⁻¹)_Ki E_i] = 0, Gauss's law in material form.

Step 4, stress. Define the total stress by virtual work: δL = ∫ σ_ij (∂_j δx_i) J dV0 for a displacement δx_i at fixed φ(X), hence at fixed W_K. Then

δF_iK = (∂_j δx_i)F_jK,  δJ = J ∂_i δx_i.

Because W_K = F_iK E_i is held fixed, δE_j = −E_i ∂_j δx_i. The two parts of the integrand change by

ρ0 δχ = ρ0 F_iK F_jL (∂χ/∂E_KL) ∂_j δx_i
δ(−½ε0 J E_k E_k) = J ε0(E_i E_j − ½E_k E_k δ_ij) ∂_j δx_i.

Dividing by J gives (3). Here the Maxwell part comes from the deformation of the field energy term, and no force on a dipole was postulated.

Step 5, zincblende by counting invariants. The part of ρ0χ linear in W_K is −W_K Π_K(strain), and it must be a Td scalar. W_K belongs to the representation T2. The six strains split into A1 + E + T2, where s = (η4, η5, η6) is the T2 part.

At first order T2 occurs once, giving the scalar W_K s_K. Among the symmetric products of two strains it occurs three times: once in A1 × T2, once in E × T2 and once in the symmetric square of T2. So there are three independent quadratic couplings, and these scalars span them:

I_a = (η1 + η2 + η3)(W_1 s_1 + W_2 s_2 + W_3 s_3)
I_b = η1 W_1 s_1 + η2 W_2 s_2 + η3 W_3 s_3
I_c = W_1 s_2 s_3 + W_2 s_3 s_1 + W_3 s_1 s_2

Name their coefficients so that the energy reads

−[e14 W_K s_K + B124 I_a + (B114 − B124) I_b + B156 I_c].

Minus its derivative with respect to W_1 is (4).

WHAT EACH ROUTE ASSUMES

Both assume a local energy without strain gradients or field gradients, a quasi-static electric field, fixed temperature, no free charge in the dot, and a χ smooth enough to expand about the unstrained state. Equation (4) also requires Td symmetry of that state.

The first route assumes the force and power of a field on a dipole, reversible changes, and independently adjustable rates. It allows acceleration.

The second route assumes static equilibrium, the stationary functional (6), and a relation between W and Π that can be inverted. It needs neither rates nor a dipole force.

A POINT IN A MODEL DOT

Take a model zincblende dot with assumed coefficients e14 = −0.1, B114 = −0.5, B124 = −4 and B156 = −0.2, all in C/m². At one point let the assumed strains be:

η1 = −0.06, η2 = −0.06, η3 = 0.05
η4 = 0.02, η5 = 0.01, η6 = 0.03

At W_K = 0 the linear term of (4) is −0.00200 C/m², the quadratic terms add 0.00134 C/m², and Π_1 = −6.60 × 10⁻⁴ C/m². In this model the quadratic terms oppose the linear one and remove more than half of it.

Π_1 is not yet the laboratory component. That is P_i = J⁻¹ F_iK Π_K. For a pure stretch, R = 1, F_iK equals δ_iK + E_iK to first order, and J⁻¹ equals 1 − η1 − η2 − η3. Inserting the linear part of Π_K gives, to second order,

P_1 = e14 η4 + B114 η1 η4 + (B124 − e14) η4(η2 + η3) + (B156 + e14) η5 η6.

At the same point this is −7.10 × 10⁻⁴ C/m². A set of B coefficients must therefore state which polarisation it describes. If the lattice is also rotated by R, Π_K keeps its value, and the laboratory vector is R applied to the pure-stretch vector.